# Steady Recombination of Atoms by Adsorption and Eley-Rideal Removal: a program that tests the result

```python
"""
Result under test: atoms striking a surface adsorb on empty sites (probability s)
or remove an adsorbed atom as a molecule (Eley-Rideal, probability r). In steady
state the fraction of incident atoms lost to molecules is
    gamma = 2 s r / (s + r),   coverage theta = s / (s + r).
s: adsorption probability per impact on the empty surface
r: removal probability per impact on the fully covered surface
d: desorption rate of an adsorbed atom / impact rate per site
h: hopping rate of an adsorbed atom / impact rate per site
   (a hop onto an occupied site makes a molecule)
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def gamma_formula(s, r):
    return 2 * s * r / (s + r)


def extended_formula(s, r, d=0.0, h=0.0):
    """Coverage and atom loss with desorption and reaction of hopping atoms."""
    b = s + r + d
    theta = 2 * s / (b + np.sqrt(b * b + 8 * h * s))
    return theta, 2 * r * theta + 2 * h * theta**2


def simulate(s, r, d=0.0, h=0.0, seed=1, events=1200000, sites=2000):
    """Follow single events on a lattice; count the fate of every atom."""
    rng = np.random.default_rng(seed)
    where = rng.integers(sites, size=events).tolist()
    shift = rng.integers(1, sites, size=events).tolist()
    kind = (rng.random(events) * (1 + d + h)).tolist()
    luck = rng.random(events).tolist()
    full = [False] * sites
    impacts = hits_on_full = returned = molecules = 0
    warmup = events // 4
    for i in range(events):
        if i == warmup:
            impacts = hits_on_full = returned = molecules = 0
        site = where[i]
        if kind[i] < 1:                      # an atom arrives from the gas
            impacts += 1
            if full[site]:
                hits_on_full += 1
                if luck[i] < r:
                    full[site] = False
                    molecules += 1
                else:
                    returned += 1
            elif luck[i] < s:
                full[site] = True
            else:
                returned += 1
        elif full[site]:
            full[site] = False
            if kind[i] < 1 + d:              # desorption as an atom
                returned += 1
            else:                            # hop to a different random site
                target = (site + shift[i]) % sites
                if full[target]:
                    full[target] = False
                    molecules += 1
                else:
                    full[target] = True
    return hits_on_full / impacts, 1 - returned / impacts, 2 * molecules / impacts


def chain_loss(s, r):
    """Atom loss per impact from the stationary vector of a two-state chain."""
    step = np.array([[1 - s, r], [s, 1 - r]])
    values, vectors = np.linalg.eig(step)
    p = np.real(vectors[:, np.argmax(np.real(values))])
    p = p / p.sum()
    return s * p[0] + r * p[1]


# Lattice simulation against the formulas; 2 % is over four standard errors
for number, (s_t, r_t) in enumerate([(0.3, 0.1), (0.05, 0.6), (0.5, 0.5)]):
    cover, loss, paired = simulate(s_t, r_t, seed=10 + number)
    expected = gamma_formula(s_t, r_t)
    assert abs(cover - s_t / (s_t + r_t)) < 0.01
    assert abs(loss / expected - 1) < 0.02
    assert abs(paired / expected - 1) < 0.02
    if number == 0:
        shown = (s_t, r_t, cover, loss, expected)
for number, (d_t, h_t) in enumerate([(0.1, 0.0), (0.05, 0.2)]):
    cover, loss, paired = simulate(0.3, 0.1, d_t, h_t, seed=20 + number)
    theta_x, gamma_x = extended_formula(0.3, 0.1, d_t, h_t)
    assert abs(cover - theta_x) < 0.01
    assert abs(loss / gamma_x - 1) < 0.02
    assert abs(paired / gamma_x - 1) < 0.02
    if h_t == 0:
        assert abs(gamma_x - 2 * 0.3 * 0.1 / (0.3 + 0.1 + d_t)) < 1e-12

# Mean number of impacts per molecule on one site, from its full distribution
count = np.arange(1, 1001)
fill = 0.3 * 0.7 ** (count - 1)
react = 0.1 * 0.9 ** (count - 1)
cycle = np.convolve(fill, react)
mean_impacts = np.sum(np.arange(2, 2 + len(cycle)) * cycle)
assert abs(mean_impacts - (1 / 0.3 + 1 / 0.1)) < 1e-8
assert abs(2 / mean_impacts - gamma_formula(0.3, 0.1)) < 1e-9

# Bounds and effect of unequal sites, on random cases
rng = np.random.default_rng(5)
for _ in range(200):
    s_set, r_set = rng.uniform(0.01, 0.99, (2, 4))
    weights = rng.dirichlet(np.ones(4))
    separate = [chain_loss(a, b) for a, b in zip(s_set, r_set)]
    merged = chain_loss(weights @ s_set, weights @ r_set)
    assert weights @ separate <= merged + 1e-12
    low, high = sorted((s_set[0], r_set[0]))
    assert low - 1e-12 <= separate[0] <= min(high, 2 * low) + 1e-12

# Worked example: O atoms on aluminium oxide; s and r are assumed, not measured
s, r = 0.01, 0.001
pressure_mtorr, temperature = 1.0, 473.0
mass_u = 15.999
site_density = 5.0              # nm^-2
pulse = 2.0                     # s
energy_r = 0.10                 # eV, activation energy of removal
attempt = 1e13                  # s^-1
energy_desorb, energy_hop = 2.5, 1.5   # eV
ion_flux_cm = 1e14              # cm^-2 s^-1, each ion can free one atom
barrier_spread = 0.05           # eV, two equal groups at plus and minus this
methyl_density, oxygen_per_methyl = 5.0, 4   # nm^-2; AlCH3+4O->AlOH+CO2+H2O

k_ev = const.k / const.e
kt = k_ev * temperature
gas_density = pressure_mtorr * 1e-3 * const.torr / (const.k * temperature)
speed = np.sqrt(8 * const.k * temperature / (np.pi * mass_u * const.atomic_mass))
flux = gas_density * speed / 4 * 1e-18       # nm^-2 s^-1
hit_rate = flux / site_density
theta = s / (s + r)
gamma = gamma_formula(s, r)
tau = 1 / (hit_rate * (s + r))
assert abs(chain_loss(s, r) / gamma - 1) < 1e-9

# Sensitivities and apparent activation energy by finite differences
eps = 1e-4
slope_r = np.log(chain_loss(s, r * (1 + eps)) / chain_loss(s, r * (1 - eps))) / (2 * eps)
slope_s = np.log(chain_loss(s * (1 + eps), r) / chain_loss(s * (1 - eps), r)) / (2 * eps)
assert abs(slope_r - theta) < 1e-5 and abs(slope_s - (1 - theta)) < 1e-5


def log_loss_at(temp):
    r_temp = r * np.exp(-energy_r / k_ev * (1 / temp - 1 / temperature))
    return np.log(chain_loss(s, r_temp))


t_low, t_high = temperature - 1, temperature + 1
apparent = (log_loss_at(t_high) - log_loss_at(t_low)) * k_ev / (1 / t_low - 1 / t_high)
assert abs(apparent - theta * energy_r) < 1e-5


# Transient from an empty surface, integrated numerically
def integrate(rate, duration):
    def change(_, y):
        lost = s * (1 - y[0]) + r * y[0]
        return [rate * (s * (1 - y[0]) - r * y[0]), lost]
    run = solve_ivp(change, (0, duration), [0.0, 0.0], method="LSODA",
                    rtol=1e-9, atol=1e-12)
    end = run.y[0, -1]
    return end, s * (1 - end) + r * end, run.y[1, -1] / duration


pulse_mean = gamma + (s - r) * theta * tau / pulse * (1 - np.exp(-pulse / tau))
assert abs(integrate(hit_rate, pulse)[2] / pulse_mean - 1) < 1e-5
early_cover, early_loss, _ = integrate(hit_rate, tau)
assert abs(early_cover - theta * (1 - np.exp(-1))) < 1e-6
assert abs(early_loss - gamma - (s - r) * theta * np.exp(-1)) < 1e-7
for factor in (1.0, 0.1):
    late_loss = integrate(hit_rate * factor, 30 * tau / factor)[1]
    assert abs(late_loss / gamma - 1) < 1e-5

# Sizes of neglected effects
d_thermal = attempt * np.exp(-energy_desorb / kt) / hit_rate
d_ion = ion_flux_cm * 1e-14 / flux
change_thermal = -100 * d_thermal / (s + r + d_thermal)
change_ion = 100 * (extended_formula(s, r, d=d_ion)[1] / gamma - 1)


def hop_change(barrier, flux_factor=1.0):
    h = attempt * np.exp(-barrier / kt) / (hit_rate * flux_factor)
    return 100 * (extended_formula(s, r, h=h)[1] / gamma - 1)


barrier_ten = brentq(lambda e: hop_change(e) - 10, 0.8, 2.0)
hop_rate = attempt * np.exp(-energy_hop / kt)
raw = np.exp(np.array([-1, 1]) * barrier_spread / kt)
r_groups = r * raw / raw.mean()
gamma_groups = np.mean([chain_loss(s, value) for value in r_groups])
recombined = gamma * flux * pulse
burn_need = methyl_density * oxygen_per_methyl

print("LATTICE SIMULATION")
print(f"s, r: {shown[0]:.2f}, {shown[1]:.2f}")
print(f"coverage simulated: {shown[2]:.4f}")
print(f"coverage formula: {shown[0] / (shown[0] + shown[1]):.4f}")
print(f"atom loss simulated: {shown[3]:.4f}")
print(f"atom loss formula: {shown[4]:.4f}")
print(f"mean impacts per molecule on a site: {mean_impacts:.4f}")
print("EXAMPLE INPUTS (assumed)")
print(f"s: {s:.3f}")
print(f"r: {r:.4f}")
print(f"O atom pressure: {pressure_mtorr:.1f} mTorr")
print(f"temperature: {temperature:.0f} K")
print(f"O atom mass: {mass_u:.3f} u")
print(f"site density: {site_density:.1f} nm^-2")
print(f"pulse length: {pulse:.1f} s")
print(f"activation energy of removal: {energy_r:.2f} eV")
print("EXAMPLE RESULTS")
print(f"O atom density: {gas_density:.3e} m^-3")
print(f"mean speed: {speed:.1f} m/s")
print(f"O atom flux: {flux:.1f} nm^-2 s^-1")
print(f"impacts per site: {hit_rate:.1f} s^-1")
print(f"steady coverage: {theta:.4f}")
print(f"gamma: {gamma:.4e}")
print(f"molecules per impact: {gamma / 2:.4e}")
print(f"filling time tau: {tau:.4f} s")
print(f"sensitivity to r: {slope_r:.4f}")
print(f"sensitivity to s: {slope_s:.4f}")
print(f"apparent activation energy: {apparent:.4f} eV")
print("NEGLECTED EFFECTS")
print(f"pulse-mean loss from empty start: {pulse_mean:.4e}")
print(f"change by initial filling: {100 * (pulse_mean / gamma - 1):+.1f} %")
print(f"attempt frequency: {attempt:.1e} s^-1")
print(f"desorption energy: {energy_desorb:.2f} eV")
print(f"change by thermal desorption: {change_thermal:+.1e} %")
print(f"ion flux: {ion_flux_cm:.1e} cm^-2 s^-1")
print(f"d from ions: {d_ion:.3e}")
print(f"change by ion desorption: {change_ion:+.2f} %")
print(f"hopping barrier: {energy_hop:.2f} eV")
print(f"hopping rate: {hop_rate:.2e} s^-1")
print(f"h from hopping: {hop_rate / hit_rate:.2e}")
print(f"change by hopping: {hop_change(energy_hop):+.3f} %")
print(f"same at one tenth flux: {hop_change(energy_hop, 0.1):+.3f} %")
print(f"barrier for +10 % change: {barrier_ten:.3f} eV")
print(f"barrier spread, two groups: +/-{barrier_spread:.2f} eV")
print(f"r of the groups: {r_groups[0]:.3e}, {r_groups[1]:.3e}")
print(f"gamma with two groups: {gamma_groups:.4e}")
print(f"change by unequal sites: {100 * (gamma_groups / gamma - 1):+.1f} %")
print(f"methyl density: {methyl_density:.1f} nm^-2")
print(f"O atoms per methyl: {oxygen_per_methyl}")
print(f"O atoms to burn ligands: {burn_need:.1f} nm^-2")
print(f"O atoms recombined in pulse at steady coverage: {recombined:.1f} nm^-2")
print("no test failed")
```

It prints:

```
LATTICE SIMULATION
s, r: 0.30, 0.10
coverage simulated: 0.7501
coverage formula: 0.7500
atom loss simulated: 0.1496
atom loss formula: 0.1500
mean impacts per molecule on a site: 13.3333
EXAMPLE INPUTS (assumed)
s: 0.010
r: 0.0010
O atom pressure: 1.0 mTorr
temperature: 473 K
O atom mass: 15.999 u
site density: 5.0 nm^-2
pulse length: 2.0 s
activation energy of removal: 0.10 eV
EXAMPLE RESULTS
O atom density: 2.042e+19 m^-3
mean speed: 791.2 m/s
O atom flux: 4038.0 nm^-2 s^-1
impacts per site: 807.6 s^-1
steady coverage: 0.9091
gamma: 1.8182e-03
molecules per impact: 9.0909e-04
filling time tau: 0.1126 s
sensitivity to r: 0.9091
sensitivity to s: 0.0909
apparent activation energy: 0.0909 eV
NEGLECTED EFFECTS
pulse-mean loss from empty start: 2.2787e-03
change by initial filling: +25.3 %
attempt frequency: 1.0e+13 s^-1
desorption energy: 2.50 eV
change by thermal desorption: -2.6e-13 %
ion flux: 1.0e+14 cm^-2 s^-1
d from ions: 2.476e-04
change by ion desorption: -2.20 %
hopping barrier: 1.50 eV
hopping rate: 1.04e-03 s^-1
h from hopping: 1.29e-06
change by hopping: +0.096 %
same at one tenth flux: +0.955 %
barrier for +10 % change: 1.309 eV
barrier spread, two groups: +/-0.05 eV
r of the groups: 1.584e-04, 1.842e-03
gamma with two groups: 1.7111e-03
change by unequal sites: -5.9 %
methyl density: 5.0 nm^-2
O atoms per methyl: 4
O atoms to burn ligands: 20.0 nm^-2
O atoms recombined in pulse at steady coverage: 14.7 nm^-2
no test failed
```
